# Base-emitter voltage peak of a self-heated bipolar transistor with emitter resistance: a numerical check

```python
"""
Peak of the base-emitter voltage of a self-heated bipolar transistor.

Result under test: with a fixed thermal voltage VT and linear thermal feedback,
    V_BE(I) = VT ln(I/IS) + RE I - PHI RTH VCE I
peaks at I* = VT / (PHI RTH VCE - RE), if PHI RTH VCE > RE, and there
    V_peak = VT (ln(I*/IS) - 1).

Symbols: I collector current (A), IS saturation current at ambient (A),
RE emitter resistance (ohm), PHI fall of junction voltage per kelvin (V/K),
RTH thermal resistance (K/W), VCE collector-emitter voltage (V),
THETA = RTH*VCE temperature rise per ampere (K/A), u temperature rise (K).
Device values are rough typical ones for a GaAs-based power HBT finger.
"""
import numpy as np
from scipy.constants import k as K_B, e as Q_E, epsilon_0
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

# ---------------- inputs ----------------
T0 = 300.0            # ambient, K
VCE = 5.0             # V
RTH = 1000.0          # K/W
PHI = 1.0e-3          # V/K, at the reference current and ambient
RE = 1.0              # ohm
I_REF = 6.0e-3        # A, current at which PHI is specified
TAU = 1.0e-6          # thermal time constant, s
V_GAP = 1.52          # gap voltage extrapolated to 0 K, V
ETA = 3.0             # power of T in the saturation current
AREA_CM2 = 2e-4 * 30e-4   # emitter area, cm2
BETA, RB = 100.0, 10.0    # current gain, base resistance (ohm)
COND_POWER = 1.2      # heat conductivity varies as T**(-COND_POWER)

KQ = K_B / Q_E
VT = KQ * T0
THETA = RTH * VCE
# Junction voltage at I_REF and T0 that makes the full law have slope -PHI there
V_REF = V_GAP + ETA * VT - PHI * T0
IS = I_REF * np.exp(-V_REF / VT)


# ---------------- derived formulas ----------------
def peak_current(r):
    return VT / (PHI * THETA - r)


def peak_voltage(r):
    return VT * (np.log(peak_current(r) / IS) - 1)


def peak_rise(r):
    return VT / (PHI - r / THETA)


def loop_gain(i, r):
    return PHI * THETA * i / (VT + r * i)


# ---------------- independent road: heat balance at fixed voltage ----------------
def current(v, u, r):
    """Current at terminal voltage v and temperature rise u (electrical law)."""
    drive = IS * np.exp((v + PHI * u) / VT)
    if r == 0:
        return drive
    return VT / r * lambertw(r * drive / VT).real


def best_balance(v, r):
    """Largest value over u of (u - heating); negative means no steady state."""
    res = minimize_scalar(lambda u: THETA * current(v, u, r) - u,
                          bounds=(0, 600), method="bounded",
                          options={"xatol": 1e-9, "maxiter": 500})
    return -res.fun, res.x


def highest_steady_voltage(r):
    v = brentq(lambda x: best_balance(x, r)[0], 1.0, 1.6, xtol=1e-13)
    return v, best_balance(v, r)[1]


ballasts = [0.0, 1.0, 2.0, 4.0]
I_TARGET = 20e-3
r_target = PHI * THETA - VT / I_TARGET
for r in ballasts + [r_target]:
    v_num, u_num = highest_steady_voltage(r)
    assert abs(v_num - peak_voltage(r)) < 1e-8
    assert abs(u_num / THETA / peak_current(r) - 1) < 1e-4
    assert abs(u_num / peak_rise(r) - 1) < 1e-4
    if r == r_target:
        i_target_num = u_num / THETA
assert abs(i_target_num / I_TARGET - 1) < 1e-4


# Number of steady states below and above the peak, and with excess ballast
def steady_rises(v, r):
    grid = np.linspace(0, 3000, 60001)
    g = grid - THETA * current(v, grid, r)
    idx = np.where(np.sign(g[:-1]) != np.sign(g[1:]))[0]
    return [brentq(lambda u: u - THETA * current(v, u, r),
                   grid[j], grid[j + 1], xtol=1e-12) for j in idx]


V_LOW, V_HIGH, R_EXCESS = 1.25, 1.30, 6.0
assert V_LOW < peak_voltage(RE) < V_HIGH
rises = steady_rises(V_LOW, RE)
n_high = len(steady_rises(V_HIGH, RE))
n_excess = [len(steady_rises(v, R_EXCESS)) for v in (V_LOW, V_HIGH)]
assert len(rises) == 2 and n_high == 0 and n_excess == [1, 1]

# Growth or decay of a small temperature deviation at fixed base-emitter voltage
rates = []
for u_s in rises:
    start = 1e-3
    sol = solve_ivp(lambda t, y: [THETA * current(V_LOW, y[0], RE) - y[0]],
                    (0, 1), [u_s + start], rtol=1e-11, atol=1e-12)
    measured = np.log((sol.y[0, -1] - u_s) / start)   # in units of 1/TAU
    assert abs(measured - (loop_gain(u_s / THETA, RE) - 1)) < 1e-3
    rates.append(measured)
assert rates[0] < 0 < rates[1]


# ---------------- what the model leaves out ----------------
def junction_voltage(i, t):
    """Full law: IS(T) ~ T**ETA exp(-V_GAP/(kT/q)), thermal voltage kT/q."""
    return (V_GAP + t / T0 * (V_REF - V_GAP)
            + KQ * t * (np.log(i / I_REF) - ETA * np.log(t / T0)))


def local_phi(i, t, h=1e-2):
    return -(junction_voltage(i, t + h) - junction_voltage(i, t - h)) / (2 * h)


assert abs(local_phi(I_REF, T0) / PHI - 1) < 1e-6


def heated_rise(linear_rise):
    """True rise when heat conductivity falls as T**(-COND_POWER)."""
    m = COND_POWER - 1
    return T0 * ((1 - m * linear_rise / T0) ** (-1 / m) - 1)


check = quad(lambda t: (t / T0) ** (-COND_POWER), T0, T0 + heated_rise(50.0))[0]
assert abs(check - 50.0) < 1e-8


def extended_vbe(i, r, full_law=False, cond=False, base=False, outside=False):
    i_base = i / BETA if base else 0.0
    i_emit = i + i_base
    power = i * VCE + i_base * V_REF      # V_BE in the small base term: V_REF
    if outside:
        power -= r * i_emit ** 2
    u = RTH * power
    if cond:
        u = heated_rise(u)
    if full_law:
        v_j = junction_voltage(i, T0 + u)
    else:
        v_j = VT * np.log(i / IS) - PHI * u
    return v_j + r * i_emit + RB * i_base


def extended_peak(r, **options):
    res = minimize_scalar(lambda i: -extended_vbe(i, r, **options),
                          bounds=(1e-4, 0.2), method="bounded",
                          options={"xatol": 1e-12, "maxiter": 500})
    return res.x


assert abs(extended_peak(RE) / peak_current(RE) - 1) < 1e-5
full_peaks = [extended_peak(r, full_law=True) for r in ballasts]
for r, i_f in zip(ballasts, full_peaks):
    t_j = T0 + THETA * i_f
    lhs, rhs = KQ * t_j / i_f, THETA * local_phi(i_f, t_j) - r
    assert abs(lhs / rhs - 1) < 1e-3
errors = [i_f / peak_current(r) - 1 for r, i_f in zip(ballasts, full_peaks)]
assert all(np.diff(errors) > 0)           # error grows with ballast
i_full = full_peaks[ballasts.index(RE)]
i_refined = VT / (THETA * (PHI - KQ) - RE)
assert abs(i_refined - i_full) < abs(peak_current(RE) - i_full)

effects = [("full junction law", dict(full_law=True)),
           ("falling heat conductivity", dict(cond=True)),
           ("base current and base resistance", dict(base=True)),
           ("emitter resistor outside hot region", dict(outside=True)),
           ("all four together", dict(full_law=True, cond=True,
                                      base=True, outside=True))]

# Avalanche: exponent from rough open-emitter and open-base breakdown voltages
BV_CBO, BV_CEO = 25.0, 14.0
miller = np.log(BETA + 1) / np.log(BV_CBO / BV_CEO)
x = ((VCE - peak_voltage(RE)) / BV_CBO) ** miller
excess_mult = x / (1 - x)
# Base push-out: collector doping (cm-3), width (cm), drift velocity (cm/s)
N_COL, W_COL, V_SAT, EPS_R = 2e16, 0.7e-4, 1e7, 12.9
eps_cm = EPS_R * epsilon_0 / 100
j_push = V_SAT * (Q_E * N_COL + 2 * eps_cm * VCE / W_COL ** 2)
j_peak = peak_current(RE) / AREA_CM2
assert j_peak < j_push and VCE < BV_CEO

# ---------------- output ----------------
print(f"Ambient {T0:.0f} K, thermal voltage {VT*1e3:.3f} mV")
print(f"VCE {VCE:.1f} V, RTH {RTH:.0f} K/W, PHI {PHI*1e3:.2f} mV/K, RE {RE:.1f} ohm")
print(f"Temperature rise per current THETA: {THETA/1e3:.2f} K/mA")
print(f"Critical emitter resistance PHI*THETA: {PHI*THETA:.2f} ohm")
print(f"Junction voltage at {I_REF*1e3:.1f} mA, ambient: {V_REF:.4f} V")
print(f"Saturation current IS: {IS:.3e} A")
print(f"Peak current: {peak_current(RE)*1e3:.3f} mA = {peak_current(RE):.3e} A")
print(f"Peak V_BE: {peak_voltage(RE):.4f} V; rise there {peak_rise(RE):.2f} K")
print("RE (ohm) | I* (mA) | V_peak (V) | rise (K) | full-law I* (mA) | change (%)")
for r, i_f, err in zip(ballasts, full_peaks, errors):
    print(f"  {r:.1f} | {peak_current(r)*1e3:.3f} | {peak_voltage(r):.4f} | "
          f"{peak_rise(r):.2f} | {i_f*1e3:.2f} | {100*err:+.1f}")
print(f"RE for a peak at {I_TARGET*1e3:.0f} mA: {r_target:.3f} ohm")
print(f"Steady states at {V_LOW:.2f} V: {len(rises)}; at {V_HIGH:.2f} V: {n_high}")
print(f"Steady states with RE {R_EXCESS:.1f} ohm at the same voltages: {n_excess}")
print(f"Thermal time constant: {TAU*1e6:.1f} us")
for name, u_s, rate in zip(("Cold", "Hot"), rises, rates):
    print(f"{name} state at {V_LOW:.2f} V: {u_s/THETA*1e3:.3f} mA, rise {u_s:.2f} K,")
    print(f"  loop gain {loop_gain(u_s/THETA, RE):.3f}, "
          f"rate from transient {rate/TAU/1e6:+.3f} per us")
print(f"k/q: {KQ*1e3:.4f} mV/K")
print(f"Peak current with PHI replaced by PHI - k/q: {i_refined*1e3:.3f} mA")
print(f"Rough inputs: gap {V_GAP:.2f} V, T power {ETA:.0f}, gain {BETA:.0f}, "
      f"RB {RB:.0f} ohm, conductivity power -{COND_POWER:.1f}")
print("Peak current when a neglected effect is included:")
for name, options in effects:
    i_x = extended_peak(RE, **options)
    print(f"  {name}: {i_x*1e3:.3f} mA ({100*(i_x/peak_current(RE)-1):+.1f} %)")
print(f"Rough breakdown: {BV_CBO:.0f} V open emitter, {BV_CEO:.0f} V open base")
print(f"Avalanche multiplication minus one: {excess_mult:.1e}")
print(f"Emitter area: {AREA_CM2*1e8:.0f} um2")
print(f"Current density at peak: {j_peak/1e3:.2f} kA/cm2")
print(f"Collector: doping {N_COL:.0e} cm-3, width {W_COL*1e4:.1f} um, "
      f"velocity {V_SAT:.0e} cm/s, permittivity {EPS_R:.1f}")
print(f"Base push-out current density: {j_push/1e3:.1f} kA/cm2")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Ambient 300 K, thermal voltage 25.852 mV
VCE 5.0 V, RTH 1000 K/W, PHI 1.00 mV/K, RE 1.0 ohm
Temperature rise per current THETA: 5.00 K/mA
Critical emitter resistance PHI*THETA: 5.00 ohm
Junction voltage at 6.0 mA, ambient: 1.2976 V
Saturation current IS: 9.554e-25 A
Peak current: 6.463 mA = 6.463e-03 A
Peak V_BE: 1.2736 V; rise there 32.31 K
RE (ohm) | I* (mA) | V_peak (V) | rise (K) | full-law I* (mA) | change (%)
  0.0 | 5.170 | 1.2679 | 25.85 | 5.48 | +5.9
  1.0 | 6.463 | 1.2736 | 32.31 | 7.10 | +9.9
  2.0 | 8.617 | 1.2811 | 43.09 | 10.16 | +17.9
  4.0 | 25.852 | 1.3095 | 129.26 | 56.24 | +117.5
RE for a peak at 20 mA: 3.707 ohm
Steady states at 1.25 V: 2; at 1.30 V: 0
Steady states with RE 6.0 ohm at the same voltages: [1, 1]
Thermal time constant: 1.0 us
Cold state at 1.25 V: 1.137 mA, rise 5.68 K,
  loop gain 0.211, rate from transient -0.789 per us
Hot state at 1.25 V: 19.510 mA, rise 97.55 K,
  loop gain 2.150, rate from transient +1.151 per us
k/q: 0.0862 mV/K
Peak current with PHI replaced by PHI - k/q: 7.243 mA
Rough inputs: gap 1.52 V, T power 3, gain 100, RB 10 ohm, conductivity power -1.2
Peak current when a neglected effect is included:
  full junction law: 7.100 mA (+9.9 %)
  falling heat conductivity: 5.619 mA (-13.1 %)
  base current and base resistance: 6.624 mA (+2.5 %)
  emitter resistor outside hot region: 6.484 mA (+0.3 %)
  all four together: 6.110 mA (-5.5 %)
Rough breakdown: 25 V open emitter, 14 V open base
Avalanche multiplication minus one: 2.6e-07
Emitter area: 60 um2
Current density at peak: 10.77 kA/cm2
Collector: doping 2e+16 cm-3, width 0.7 um, velocity 1e+07 cm/s, permittivity 12.9
Base push-out current density: 55.4 kA/cm2
ALL CHECKS PASSED
```
